\section*{How does minimal-basis H$_2$ end up on a single qubit?}

\textbf{Question.} In a minimal basis H$_2$ has four spin orbitals, so the Jordan--Wigner mapping gives four qubits and a $16\times16$ Hamiltonian. How do I get from there to $H=g_0+g_1Z+g_2X$ on one qubit? I would like to see which qubits are removed and why, what the three coefficients are in terms of integrals, and why a single rotation angle reaches the full configuration interaction (full CI) energy. What are the numbers for STO-3G at the equilibrium distance?

\bigskip

\textbf{Answer.} The Hamiltonian commutes with three independent parities: that of the number of $\alpha$ electrons, that of the number of $\beta$ electrons, and spatial inversion. Fixing each one halves the space, $16\to8\to4\to2$, and the two states that remain are the two closed-shell determinants. Here is each step.

\subsection*{1. Premises and the fermionic Hamiltonian}

Use atomic units (energies in hartree, lengths in bohr). Two protons are clamped a distance $R$ apart, and the electrons have the nonrelativistic, spin-free Coulomb Hamiltonian. Each proton carries one real normalised $s$ function of the same shape, $\chi_A$ or $\chi_B$, with overlap $S$. The combinations
\begin{equation}
g=\frac{\chi_A+\chi_B}{\sqrt{2(1+S)}},\qquad u=\frac{\chi_A-\chi_B}{\sqrt{2(1-S)}}
\label{eq:mo}
\end{equation}
are orthonormal, and are even and odd under inversion through the bond midpoint. Full CI means diagonalising the Hamiltonian among all two-electron determinants built from these orbitals.

Let $h_{pq}$ be the matrix of kinetic energy plus nuclear attraction, and write the repulsion integrals in chemists' notation,
\begin{equation}
(pq|rs)=\iint\frac{p(\mathbf r_1)\,q(\mathbf r_1)\,r(\mathbf r_2)\,s(\mathbf r_2)}{|\mathbf r_1-\mathbf r_2|}\,d^3r_1\,d^3r_2 .
\end{equation}
With fermion annihilation operators $c_{p\sigma}$ and spin labels $\sigma,\tau$,
\begin{equation}
H=\frac1R+\sum_{pq\sigma}h_{pq}\,c^\dagger_{p\sigma}c_{q\sigma}
+\frac12\sum_{pqrs}\sum_{\sigma\tau}(pq|rs)\,c^\dagger_{p\sigma}c^\dagger_{r\tau}c_{s\tau}c_{q\sigma}.
\label{eq:H}
\end{equation}
An integral with an odd number of $u$ indices changes sign under inversion and therefore vanishes. Because the orbitals are real, six distinct integrals remain: $h_g=h_{gg}$, $h_u=h_{uu}$, $J_{gg}=(gg|gg)$, $J_{uu}=(uu|uu)$, $J_{gu}=(gg|uu)$ and $K=(gu|gu)$. The last is the Coulomb integral of the nonzero density $\rho=gu$ with itself. In terms of the Fourier transform $\tilde\rho$,
\begin{equation}
K=\int\frac{d^3k}{(2\pi)^3}\,\frac{4\pi}{k^2}\,|\tilde\rho(\mathbf k)|^2>0 .
\end{equation}

Number the spin orbitals $1=g\alpha$, $2=g\beta$, $3=u\alpha$, $4=u\beta$, and put $n_j=c_j^\dagger c_j$. In \eqref{eq:H} the $h$ and $J$ terms give number operators and their products. The integral $K$ appears with four index patterns. The patterns $(gu|gu)$ and $(ug|ug)$ move a pair of opposite spins from one orbital to the other. The patterns $(gu|ug)$ and $(ug|gu)$ give $-K(n_1n_3+n_2n_4)$ for equal spins, and exchange the spins when these are opposite. Each such term occurs twice, which cancels the factor $\frac12$. Hence $H=H_{\rm d}+H_{\rm x}$ with
\begin{align}
H_{\rm d}={}&\frac1R+h_g(n_1+n_2)+h_u(n_3+n_4)+J_{gg}n_1n_2+J_{uu}n_3n_4\nonumber\\
&+J_{gu}(n_1+n_2)(n_3+n_4)-K(n_1n_3+n_2n_4),\label{eq:Hd}\\
H_{\rm x}={}&K\,(D+D^\dagger+W+W^\dagger),\label{eq:Hx}
\end{align}
where $D=c_3^\dagger c_4^\dagger c_2c_1$ is the double excitation and $W=c_1^\dagger c_4^\dagger c_2c_3$ is the spin exchange.

\subsection*{2. Jordan--Wigner mapping}

Let $X_j,Y_j,Z_j$ be the Pauli operators of qubit $j$, with $Z|0\rangle=|0\rangle$ and with $|1\rangle$ meaning occupied. The mapping is
\begin{equation}
c_j=Z_1\cdots Z_{j-1}\,\frac{X_j+iY_j}{2},\qquad n_j=\frac{1-Z_j}{2}.
\end{equation}
It identifies $|n_1,n_2,n_3,n_4\rangle$ with $(c_1^\dagger)^{n_1}(c_2^\dagger)^{n_2}(c_3^\dagger)^{n_3}(c_4^\dagger)^{n_4}|{\rm vac}\rangle$ and turns $H_{\rm d}$ into a polynomial in the $Z_j$.

The operator $D$ gives zero unless modes 1 and 2 are filled and modes 3 and 4 are empty. Likewise $W$ needs modes 2 and 3 filled and modes 1 and 4 empty. The anticommutation rules give $c_2c_1c_1^\dagger c_2^\dagger|{\rm vac}\rangle=|{\rm vac}\rangle$ and $c_2c_3c_2^\dagger c_3^\dagger|{\rm vac}\rangle=-|{\rm vac}\rangle$, so
\begin{equation}
D=|0, 0, 1, 1\rangle\langle 1, 1, 0, 0|,\qquad W=-|1, 0, 0, 1\rangle\langle 0, 1, 1, 0| .
\label{eq:DW}
\end{equation}
Now $(Z_1-Z_3)(Z_2-Z_4)$ equals $+4$ on $|1, 1, 0, 0\rangle$ and $|0, 0, 1, 1\rangle$, equals $-4$ on $|1, 0, 0, 1\rangle$ and $|0, 1, 1, 0\rangle$, and vanishes on the other twelve basis states. Flipping all four bits interchanges the members of each of these pairs. Therefore
\begin{equation}
H_{\rm x}=\frac K4\,X_1X_2X_3X_4\,(Z_1-Z_3)(Z_2-Z_4).
\label{eq:pauli}
\end{equation}

\subsection*{3. Three $\mathbb Z_2$ symmetries}

The two spin parities count electrons of each spin modulo 2. Inversion contributes a factor $-1$ for each electron in $u$. The three operators are thus
\begin{align}
P_\alpha&=(-1)^{n_1+n_3}=Z_1Z_3,\nonumber\\
P_\beta&=(-1)^{n_2+n_4}=Z_2Z_4,\nonumber\\
P_I&=(-1)^{n_3+n_4}=Z_3Z_4 .
\end{align}
They square to one and commute with every function of the $Z_j$. Moving any of them through $X_1X_2X_3X_4$ produces two minus signs, so they commute with $H$. None is a product of the others. Their eigenvalues $\eta_\alpha,\eta_\beta,\eta_I=\pm1$ therefore label eight invariant sectors, each of dimension two.

\subsection*{4. Removing three qubits}

A change of basis stores each parity on a qubit of its own. Let $C_{j\to k}$ be the controlled-NOT gate that adds bit $j$ to bit $k$ modulo 2, an addition written $\oplus$. With $U=C_{3\to4}\,C_{4\to2}\,C_{3\to1}$, the rightmost gate acting first,
\begin{equation}
U|n_1,n_2,n_3,n_4\rangle=|n_1\oplus n_3,\;n_2\oplus n_4,\;n_3,\;n_3\oplus n_4\rangle .
\end{equation}
Reading off the new bits gives
\begin{equation}
UP_\alpha U^\dagger=Z_1,\quad UP_\beta U^\dagger=Z_2,\quad UP_IU^\dagger=Z_4,\quad UZ_3U^\dagger=Z_3 .
\end{equation}
Flipping all four old bits leaves the three sums unchanged and flips the third bit, so $UX_1X_2X_3X_4U^\dagger=X_3$.

It follows that $UHU^\dagger$ acts on qubits 1, 2 and 4 through their $Z$ operators alone. Within a sector these can be replaced by their eigenvalues, and the three qubits drop out. Call the Pauli operators of the remaining qubit $X,Y,Z$. Since $Z_1=P_\alpha Z_3$, $Z_4=P_IZ_3$ and $Z_2=P_\beta P_IZ_3$, the original operators become
\begin{equation}
\begin{gathered}
Z_1\to\eta_\alpha Z,\qquad Z_2\to\eta_\beta\eta_IZ,\qquad Z_3\to Z,\qquad Z_4\to\eta_IZ,\\
X_1X_2X_3X_4\to X .
\end{gathered}
\label{eq:rules}
\end{equation}
Inserting these rules in \eqref{eq:pauli} and using $Z^2=1$,
\begin{equation}
H_{\rm x}\to\frac K4\,\eta_I(1-\eta_\alpha)(1-\eta_\beta)\,X .
\label{eq:Hxred}
\end{equation}

\subsection*{5. The one-qubit Hamiltonian}

The determinant $g^2=|1, 1, 0, 0\rangle$ has one electron of each spin and is even under inversion. It lies in the sector $(\eta_\alpha,\eta_\beta,\eta_I)=(-1,-1,+1)$. There \eqref{eq:rules} gives
\begin{equation}
n_1,\,n_2\to\frac{1+Z}{2},\qquad n_3,\,n_4\to\frac{1-Z}{2}.
\end{equation}
The qubit state $|0\rangle$ is thus $g^2$, and $|1\rangle$ is $u^2=|0, 0, 1, 1\rangle$. The operators $(1\pm Z)/2$ are orthogonal projectors, so every product of a $g$ occupation with a $u$ occupation in \eqref{eq:Hd} vanishes. What is left is
\begin{equation}
H_{\rm d}\to E_g\,\frac{1+Z}{2}+E_u\,\frac{1-Z}{2},
\end{equation}
with the energies of the closed-shell determinants
\begin{equation}
E_g=\frac1R+2h_g+J_{gg},\qquad E_u=\frac1R+2h_u+J_{uu}.
\end{equation}
Equation \eqref{eq:Hxred} reduces to $KX$. Adding the two parts,
\begin{equation}
\boxed{\begin{gathered}
H=g_0+g_1Z+g_2X,\\
g_0=\frac{E_g+E_u}{2},\qquad g_1=\frac{E_g-E_u}{2},\qquad g_2=(gu|gu).
\end{gathered}}
\label{eq:one}
\end{equation}
In this convention $g_0$ contains the nuclear repulsion, and $g_1<0$ when $g^2$ is the lower determinant.

Because $X$ and $Z$ anticommute, $(H-g_0)^2=g_1^2+g_2^2$. The operator $H-g_0$ is also traceless, so it has one eigenvalue of each sign:
\begin{equation}
E_\pm=g_0\pm\Omega,\qquad \Omega=\sqrt{g_1^2+g_2^2}.
\label{eq:eig}
\end{equation}

\subsection*{6. One rotation reaches the lower eigenvalue}

By \eqref{eq:DW}, $D$ acts in this sector as $|1\rangle\langle0|$, so $D^\dagger-D\to iY$. Since $(iY)^2=-1$, the exponential series sums to $e^{i\theta Y}=\cos\theta+iY\sin\theta$. The double-excitation rotation applied to $g^2$ is therefore
\begin{equation}
|\psi(\theta)\rangle=e^{\theta(D^\dagger-D)}|1, 1, 0, 0\rangle=\cos\theta\,|1, 1, 0, 0\rangle-\sin\theta\,|0, 0, 1, 1\rangle .
\label{eq:psi}
\end{equation}
On the qubit this state has $\langle Z\rangle=\cos2\theta$ and $\langle X\rangle=-\sin2\theta$, which gives
\begin{equation}
E(\theta)=g_0+g_1\cos2\theta-g_2\sin2\theta .
\end{equation}
The last two terms are the scalar product of $(g_1,-g_2)$ with the unit vector $(\cos2\theta,\sin2\theta)$. It is smallest when the two vectors are antiparallel, that is, for $\cos2\theta=-g_1/\Omega$ and $\sin2\theta=g_2/\Omega$. Its value there is $-\Omega$, so $E(\theta)$ attains the eigenvalue $E_-$. A normalised state whose mean energy equals the lowest eigenvalue of the sector is the corresponding eigenvector, so the rotation is exact within this sector. For $g_1<0$, and with $g_2>0$ from section 1,
\begin{equation}
\boxed{E_-=g_0-\sqrt{g_1^2+g_2^2},\qquad \tan2\theta=\left|\frac{g_2}{g_1}\right|,\qquad 0<\theta<\frac\pi4 .}
\label{eq:result}
\end{equation}
The correlation energy, defined relative to the determinant $g^2$, is then $E_{\rm c}=E_--E_g=|g_1|-\Omega<0$.

Equation \eqref{eq:psi} also fixes the entanglement of the original four qubits. At each of the three cuts of the chain 1, 2, 3, 4, its two terms have orthogonal left parts and orthogonal right parts. The Schmidt coefficients are thus $\cos\theta$ and $\sin\theta$. The state is a matrix product state of bond dimension 2, with the entropy
\begin{equation}
\mathcal S=-\cos^2\theta\,\ln\cos^2\theta-\sin^2\theta\,\ln\sin^2\theta
\end{equation}
across each cut.

\subsection*{7. When this is the full CI ground state}

There are $\binom42=6$ two-electron determinants, so four remain to be examined. Put $E_{\rm o}=1/R+h_g+h_u+J_{gu}$ and apply \eqref{eq:rules} again.

The sector $(-1,-1,-1)$ contains $|1, 0, 0, 1\rangle$ and $|0, 1, 1, 0\rangle$. There $H\to E_{\rm o}-KX$, with eigenvalues $E_{\rm o}\mp K$. The sector $(+1,+1,-1)$ contains $|1, 0, 1, 0\rangle$ and $|0, 1, 0, 1\rangle$. There $H_{\rm x}$ vanishes, and both states have the energy $E_{\rm o}-K$.

The three states at $E_{\rm o}-K$ form the triplet, and the state at $E_{\rm o}+K$ is the open-shell singlet. Since $K>0$, $E_-$ is the nondegenerate full CI ground-state energy if and only if
\begin{equation}
E_-<E_{\rm o}-K .
\label{eq:cond}
\end{equation}

\subsection*{8. Numbers for STO-3G}

The basis function on proton $A$ is a fixed sum of three Gaussians,
\begin{equation}
\chi_A=N\sum_{k=1}^3d_k\left(\frac{2a_k}{\pi}\right)^{3/4}e^{-a_k|\mathbf r-\mathbf A|^2},\qquad a_k=\zeta^2\bar a_k ,
\end{equation}
where $N$ normalises it. The parameters that define the basis are $\zeta=1.24$, $\bar a_k=(0.109818,\ 0.405771,\ 2.22766)$ and $d_k=(0.444635,\ 0.535328,\ 0.154329)$.

Take two unnormalised Gaussians with exponents $a,b$ and centres $\mathbf A,\mathbf B$ a distance $L$ apart, where $L=0$ for a common centre. Completing the square shows that their product is a Gaussian cloud of exponent $\gamma=a+b$, centred at $\mathbf P=(a\mathbf A+b\mathbf B)/\gamma$. Its integral, the overlap, is
\begin{equation}
w=(\pi/\gamma)^{3/2}e^{-\mu L^2},\qquad \mu=ab/\gamma .
\end{equation}
The kinetic integral is $-\frac12\nabla_{\mathbf B}^2w=\mu(3-2\mu L^2)w$. By Gauss's law, a cloud of unit charge has at distance $\ell$ the potential
\begin{equation}
f(\gamma,\ell)=\frac{\operatorname{erf}(\sqrt\gamma\,\ell)}{\ell},\qquad f(\gamma,0)=2\sqrt{\gamma/\pi}.
\end{equation}
The attraction to a proton at $\mathbf C$ is therefore $-wf(\gamma,|\mathbf P-\mathbf C|)$. Inverse exponents add when Gaussians are convolved, so two clouds repel with the energy $ww'f\bigl(\gamma\gamma'/(\gamma+\gamma'),|\mathbf P-\mathbf P'|\bigr)$.

Summing over the Gaussians gives $S$, $h_{AA}$, $h_{AB}$ and the four integrals $v_1=(AA|AA)$, $v_2=(AA|BB)$, $v_3=(AA|AB)$, $v_4=(AB|AB)$. Substituting \eqref{eq:mo}, with upper signs for $g$ and lower signs for $u$,
\begin{equation}
\begin{aligned}
h_{g,u}&=\frac{h_{AA}\pm h_{AB}}{1\pm S}, &
J_{gg,uu}&=\frac{v_1+v_2\pm4v_3+2v_4}{2(1\pm S)^2},\\
J_{gu}&=\frac{v_1+v_2-2v_4}{2(1-S^2)}, &
K&=\frac{v_1-v_2}{2(1-S^2)} .
\end{aligned}
\end{equation}

At an assumed separation $R=1.4$ bohr, this model has $S=0.6593$ and, in hartree,
\begin{equation}
\begin{aligned}
h_g&=-1.2528, & h_u&=-0.4756, & K&=0.1813,\\
J_{gg}&=0.6746, & J_{uu}&=0.6975, & J_{gu}&=0.6636.
\end{aligned}
\end{equation}
The determinant energies are $E_g=-1.1167$ and $E_u=0.4606$ hartree. The coefficients in \eqref{eq:one} are then
\begin{equation}
g_0=-0.3281,\qquad g_1=-0.7886,\qquad g_2=0.1813
\end{equation}
in hartree. As $g_1<0$, \eqref{eq:result} applies and gives
\begin{equation}
E_-=-1.13728\ \text{hartree},\qquad \theta=0.1130\ \text{rad}.
\end{equation}
The same formulas give $-1.13693$ hartree at $R=1.35$ bohr and $-1.13647$ hartree at $R=1.45$ bohr. Both values are higher, so the chosen separation is within $0.05$ bohr of an equilibrium distance of the model.

The triplet lies at $-0.5318$ hartree, so \eqref{eq:cond} holds and $E_-$ is the full CI ground-state energy in this basis. The rotation gives the determinant $u^2$ the weight $\sin^2\theta=0.0127$, which corresponds to an entanglement entropy $\mathcal S=0.0681$ and a correlation energy $E_{\rm c}=-0.0206$ hartree.